# Counting Plane Waves per k-Point in a Hafnia Cell

## Problem

A density-functional calculation of ferroelectric hafnia uses an orthorhombic cell of 12 atoms (four HfO₂ units) with volume $V=136$ Å³. The edges are $a=5.27$ Å, $b=5.05$ Å and $c=V/(ab)=5.11$ Å. The orbitals are expanded in plane waves with a kinetic-energy cutoff $E_{\rm cut}=600$ eV.

(a) Estimate by scaling how many plane waves are needed at one k-point.

(b) Derive the number averaged over the Brillouin zone, prefactor included, and evaluate it.

(c) Find how far the number at a single k-point can lie from this average, and how far it typically does.

(d) Find how the number responds to volume and cutoff, and what storage it implies.

The convention is that a plane wave of wave vector $\mathbf k+\mathbf G$ is kept if

$$\frac{\hbar^2|\mathbf k+\mathbf G|^2}{2m}\le E_{\rm cut},$$

where $\mathbf k$ is the Bloch wave vector, $\mathbf G$ a reciprocal lattice vector and $m$ the free-electron mass. Spatial plane waves are counted. All bands at a given $\mathbf k$ share the same set, so the count does not depend on the number of bands. Two-component spinors would need two coefficients per plane wave.

## First estimate by scaling

The cutoff sets a largest wave number $q$ through $\hbar^2q^2/(2m)=E_{\rm cut}$:

$$q=\frac{\sqrt{2mE_{\rm cut}}}{\hbar}
=\frac{\sqrt{2(9.109\times10^{-31})(600)(1.602\times10^{-19})}}{1.0546\times10^{-34}}\ \mathrm{m^{-1}}
=12.549\ \text{Å}^{-1}.$$

The finest wave has half-wavelength $\pi/q=0.250$ Å, the distance from a crest to the next trough. If the basis describes about one independent value per cube of this side, then

$$N_{\rm scale}=\frac{V}{(\pi/q)^3}=\frac{Vq^3}{\pi^3}
=\frac{136\times1976.25}{31.006}\approx 8{,}700 .$$

Since $q\propto E_{\rm cut}^{1/2}$, the estimate scales as $N\propto V E_{\rm cut}^{3/2}$. The prefactor is uncertain. Taking the full wavelength $2\pi/q$ as the resolved length would be equally reasonable, and would divide the result by $2^3=8$, giving about 1,080. Scaling therefore fixes the exponents and places the number in the thousands, but a count is needed for the rest.

## Exact solution

### Which wave vectors occur

By Bloch's theorem an orbital is $\psi_{\mathbf k}(\mathbf r)=e^{i\mathbf k\cdot\mathbf r}u(\mathbf r)$, where $u$ has the period of the lattice. A periodic function has a Fourier series containing just those waves that share its period, $e^{i\mathbf G\cdot\mathbf r}$ with $e^{i\mathbf G\cdot\mathbf T}=1$ for every direct lattice vector $\mathbf T$. Hence

$$\psi_{\mathbf k}(\mathbf r)=\sum_{\mathbf G}c_{\mathbf G}\,e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}.$$

The allowed wave vectors form the reciprocal lattice displaced by $\mathbf k$. The cutoff keeps those inside a sphere of radius $q$ centred on the origin. The number kept is

$$N(\mathbf k)=\sum_{\mathbf G}\theta(q-|\mathbf k+\mathbf G|),$$

where $\theta$ is 1 for a non-negative argument and 0 otherwise.

### Volume per allowed wave vector

Let the rows of a matrix $A$ be the cell edges $\mathbf a_i$, and the rows of $B$ the primitive reciprocal vectors $\mathbf b_j$. Their defining relation $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$ reads $AB^{\mathsf T}=2\pi I$. Taking determinants of these $3\times3$ matrices gives $\det A\,\det B=(2\pi)^3$. Since $|\det A|=V$, the reciprocal cell has volume

$$\Omega=|\det B|=\frac{(2\pi)^3}{V}=1.8239\ \text{Å}^{-3}.$$

No assumption about the angles between the edges was made.

### The average over the Brillouin zone

Average $N(\mathbf k)$ uniformly over one reciprocal cell:

$$\bar N=\frac1\Omega\int_\Omega d^3k\sum_{\mathbf G}\theta(q-|\mathbf k+\mathbf G|).$$

In each term put $\mathbf p=\mathbf k+\mathbf G$. As $\mathbf k$ runs over the cell, $\mathbf p$ runs over the same cell displaced by $\mathbf G$. The displaced cells fill reciprocal space once, without gaps or overlaps of finite volume. The sum of integrals is therefore a single integral over all $\mathbf p$:

$$\bar N=\frac1\Omega\int d^3p\;\theta(q-|\mathbf p|)
=\frac{V}{8\pi^3}\,\frac{4\pi q^3}{3}.$$

The factor is $4\pi/(24\pi^3)=1/(6\pi^2)$, so

$$\boxed{\bar N=\frac{Vq^3}{6\pi^2}=\frac{V}{6\pi^2}\left(\frac{2mE_{\rm cut}}{\hbar^2}\right)^{3/2}}$$

This is an identity for the average, not a large-sphere approximation. For the hafnia cell the sphere has volume $4\pi q^3/3=8278.1$ Å⁻³, and

$$\bar N=\frac{8278.1}{1.8239}\approx 4{,}539,$$

or about 4,540 plane waves per k-point. In atomic units the cell has 917.77 bohr³ and the cutoff is 44.099 Ry. There $\hbar^2/(2m)=1$ Ry bohr², so $q^3=44.099^{3/2}$ bohr⁻³, and $917.77\times44.099^{3/2}/(6\pi^2)$ gives the same 4,539.

The formula was tested by listing the plane waves at 6,000 random k-points and averaging the counts. The uncertainties are standard errors of the mean.

| Cell and cutoff | Direct mean | Formula |
|---|---|---|
| orthorhombic, 600 eV | 4538.66 ± 0.13 | 4538.69 |
| monoclinic, same volume, 600 eV | 4538.76 ± 0.10 | 4538.69 |
| orthorhombic, 300 eV | 1604.63 ± 0.08 | 1604.67 |
| orthorhombic, 900 eV | 8338.11 ± 0.16 | 8338.10 |
| doubled along $c$, 600 eV | 9077.23 ± 0.21 | 9077.38 |

Each direct mean lies within one standard error of the formula. The second row shows that the shape drops out at fixed volume. The third and fourth show the power $3/2$: tripling the cutoff multiplies the direct mean by $8338.11/1604.63=5.196$, which is $3^{3/2}$.

### A strict bound at a single k-point

At one particular $\mathbf k$ the count is an integer, whereas $\bar N$ in general is not. To bound the difference, centre a reciprocal cell on every point $\mathbf k+\mathbf G$. These cells tile space. Let $d$ be the distance from the centre of a cell to its farthest corner.

If a point is counted, its distance from the origin is at most $q$, so its whole cell lies within the radius $q+d$. The counted cells do not overlap, hence

$$N(\mathbf k)\,\Omega\le\frac{4\pi}{3}(q+d)^3.$$

Conversely, take any position $\mathbf p$ with $|\mathbf p|\le q-d$, assuming $q>d$. It lies in the cell of some point $\mathbf k+\mathbf G$, and the triangle inequality gives $|\mathbf k+\mathbf G|\le|\mathbf p|+d\le q$. That point is counted, so the counted cells cover the sphere of radius $q-d$:

$$N(\mathbf k)\,\Omega\ge\frac{4\pi}{3}(q-d)^3.$$

Dividing both inequalities by $\bar N\Omega=4\pi q^3/3$ gives

$$\left(1-\frac dq\right)^3\le\frac{N(\mathbf k)}{\bar N}\le\left(1+\frac dq\right)^3.$$

For perpendicular edges the reciprocal cell is a box with sides $2\pi/a$, $2\pi/b$ and $2\pi/c$. Half its diagonal is

$$d=\pi\sqrt{a^{-2}+b^{-2}+c^{-2}}=1.058\ \text{Å}^{-1},$$

so $d/q=0.084$ and $3484\le N(\mathbf k)\le5787$. The bound holds at every k-point, but it allows for the worst case in which all cells cut by the sphere err in the same direction.

It also shows where the average is no longer guaranteed to be a close estimate. Once $d$ exceeds about $q/6$, because the cutoff is low or an edge is very short, the permitted range is wider than the average itself. In the extreme case $E_{\rm cut}\to0$ at $\mathbf k=0$, the wave $\mathbf G=0$ is still kept and $N=1$, although $\bar N\to0$.

### The typical scatter

The points near the surface of the sphere largely compensate one another. To find how well, note that $N(\mathbf k)$ is unchanged when $\mathbf k$ is displaced by a reciprocal lattice vector. It therefore has a Fourier series over the direct lattice vectors,

$$N(\mathbf k)=\sum_{\mathbf T}f(\mathbf T)e^{i\mathbf k\cdot\mathbf T},\qquad
f(\mathbf T)=\frac1\Omega\int_\Omega d^3k\,N(\mathbf k)e^{-i\mathbf k\cdot\mathbf T}.$$

Insert the sum for $N(\mathbf k)$ and again put $\mathbf p=\mathbf k+\mathbf G$. Because $e^{i\mathbf G\cdot\mathbf T}=1$, the exponential becomes $e^{-i\mathbf p\cdot\mathbf T}$, and the displaced cells join as before:

$$f(\mathbf T)=\frac{V}{8\pi^3}\int_{|\mathbf p|\le q}d^3p\,e^{-i\mathbf p\cdot\mathbf T}.$$

Use polar coordinates about $\mathbf T$, with $T=|\mathbf T|$ and $s$ the cosine of the polar angle. The angular integral is $2\pi\int_{-1}^{1}e^{-ipTs}ds=4\pi\sin(pT)/(pT)$. Integrating by parts over $p$ then gives

$$\frac{4\pi}{T}\int_0^q p\sin(pT)\,dp
=\frac{4\pi}{T}\left[\frac{\sin qT}{T^2}-\frac{q\cos qT}{T}\right]
=4\pi q^3\,\frac{j_1(x)}{x},$$

with $x=qT$ and the spherical Bessel function $j_1(x)=\sin x/x^2-\cos x/x$. Therefore

$$f(\mathbf T)=\frac{Vq^3}{2\pi^2}\,\frac{j_1(qT)}{qT}.$$

As $T\to0$, $j_1(x)/x\to1/3$ and $f(0)=Vq^3/(6\pi^2)=\bar N$, as it must. The other coefficients describe the variation with $\mathbf k$, and Parseval's theorem gives its mean square:

$$\sigma^2=\overline{(N-\bar N)^2}=\sum_{\mathbf T\ne0}f(\mathbf T)^2.$$

The sum converges slowly, so its far part is best replaced by an integral. For large $x$, $j_1(x)\approx-\cos x/x$. Replacing $\cos^2x$ by its average $1/2$ gives

$$f^2\approx\left(\frac{Vq^3}{2\pi^2}\right)^2\frac{1}{2q^4T^4}=\frac{V^2q^2}{8\pi^4T^4}.$$

There is one lattice vector per volume $V$, so the part beyond a radius $R$ is approximately

$$\int_R^\infty\frac{4\pi T^2\,dT}{V}\,\frac{V^2q^2}{8\pi^4T^4}
=\frac{Vq^2}{2\pi^3R}.$$

With $R=120$ Å the explicit sum is 87.54 and the tail 2.88. Hence $\sigma=\sqrt{90.42}=9.5$ plane waves, or 0.21% of $\bar N$.

The 6,000 direct counts have a scatter of 9.7, which is 2.2% above the formula. If the counts were normally distributed, the sampling uncertainty of this scatter would be about $1/\sqrt{2\times6000}=0.9\%$. The counts have somewhat heavier tails than a normal distribution, which raises this to about 1.1%, so the difference is a sampling fluctuation of about two standard errors. A sample of 240,000 k-points gives $9.50\pm0.02$, in agreement with the formula.

The same large-$x$ form shows how the scatter grows. For a fixed cell shape, lengths scale as $V^{1/3}$, so $\sum T^{-4}\propto V^{-4/3}$ and

$$\sigma^2\propto V^2q^2V^{-4/3}=(qV^{1/3})^2\propto\bar N^{2/3}.$$

In this averaged approximation the relative scatter falls as $\sigma/\bar N\propto\bar N^{-2/3}$. This is a trend only: the shortest $\mathbf T$ dominate the sum, and for them $\cos^2 qT$ does not average out. For this cell $\sigma/\bar N^{1/3}$ varies between about 0.48 and 0.65 at cutoffs from 300 to 1200 eV, and $\sigma$ is 10.6 at 580 eV but 8.8 at 620 eV. The strict bound narrows more slowly: its relative half-width is about $3d/q\propto\bar N^{-1/3}$.

### Particular k-points and meshes

At $\Gamma$ ($\mathbf k=0$) the direct count is 4529, which is 0.21% below the average. At the zone corner it is 4536. The random k-points gave counts from 4498 to 4577, within 0.9% of the average; this is the range of a sample, not a bound. High-symmetry points, where equivalent waves cross the sphere together, deviate more than random ones. In fractional coordinates, $(0,\tfrac12,\tfrac12)$ gives 4580 and $(\tfrac12,0,\tfrac12)$ gives 4496, both more than $4\sigma$ from the average. For cutoffs from 550 to 650 eV, the eight points with coordinates 0 or $\tfrac12$ deviate by about 19 in root mean square and by up to about 90.

A regular mesh usually does better than a single point, although some single points happen to lie very close to the average. On a $4\times4\times4$ mesh, write $\mathbf T=m_1\mathbf a_1+m_2\mathbf a_2+m_3\mathbf a_3$. The mesh average of $e^{i\mathbf k\cdot\mathbf T}$ is a product of three sums over four equally spaced phases. Each sum vanishes unless its $m_i$ is a multiple of 4. The surviving vectors other than $\mathbf T=0$ are at least four times as long as the shortest edge, and the envelope of $f$ falls as $1/T^2$. For the six shortest of them, about 20 to 21 Å long, the envelope $Vq/(2\pi^2T^2)$ is about 0.2 each. The oscillating factor in $f$ reduces their sum to about $-0.26$ here. On the shifted mesh used below each of them carries the phase $-1$, so they contribute $+0.26$, and the twelve next vectors, about 29 Å long, add about 0.7. The series is not absolutely convergent, because $f$ falls only as $1/T^2$, and its partial sums keep swinging between about 0.6 and 1.3. It therefore gives only the order of the error, about one plane wave; for cutoffs from 500 to 700 eV the error of this mesh reaches about 2.5. The mesh centred symmetrically about $\Gamma$, but not containing it, gives a mean of 4539.75, about 1.1 above $\bar N$.

## Comparison of the two answers

The scaling estimate and the exact average differ by a pure number:

$$\frac{\bar N}{N_{\rm scale}}=\frac{Vq^3/(6\pi^2)}{Vq^3/\pi^3}=\frac{\pi}{6}=0.524.$$

The geometry explains it. One value per cube of side $\pi/q$ corresponds to a cube in reciprocal space, $|p_x|,|p_y|,|p_z|\le q$, because its volume divided by $\Omega$ is $(2q)^3V/(8\pi^3)=Vq^3/\pi^3$. At the corners of that cube $p^2=3q^2$, so it admits waves with kinetic energies up to 1800 eV. The energy cutoff retains just the inscribed sphere, which fills $\pi/6$ of the cube. With the full wavelength as the resolved length, the estimate is too small by the factor $(1/6\pi^2)(2\pi)^3=4\pi/3\approx4.2$. Both versions have the correct dependence on $V$ and $E_{\rm cut}$.

## Use of the result

### Volume, cutoff and strain

Taking the logarithm of $\bar N\propto VE_{\rm cut}^{3/2}$ and differentiating gives

$$\frac{d\bar N}{\bar N}=\frac{dV}{V}+\frac32\,\frac{dE_{\rm cut}}{E_{\rm cut}}.$$

At a fixed cutoff of 600 eV, a volume larger by 3% adds $0.03\times4539\approx136$ plane waves. Direct counting also gives 136. This is some fourteen times the typical scatter between k-points, so if the volume is uncertain by 3%, it limits the estimate more than the choice of $\mathbf k$ typically does.

The response to volume matters when a cell is strained or relaxed. At fixed cutoff the basis changes in size as the cell changes. Suppose instead that the integer labels of the plane waves are held fixed while the cell expands uniformly, with $\mathbf k$ fixed in fractional coordinates. Every $|\mathbf k+\mathbf G|$ then scales as $V^{-1/3}$ and every kinetic energy as $V^{-2/3}$. After a 3% expansion the original 600 eV sphere reaches only $600\times1.03^{-2/3}=588$ eV. Energies compared in these two ways refer to different bases, and agree when the energy is converged with respect to the cutoff.

### Storage

Suppose the pseudopotentials treat 12 electrons per Hf (5s, 5p, 5d and 6s) and 6 per O. The cell then has $4(12+2\times6)=96$ electrons, which fill 48 bands in a spin-unpolarized insulator. With 16 bytes per complex coefficient, the occupied orbitals at one k-point need

$$4539\times48\times16\ \text{bytes}=3.49\ \text{MB}.$$

A full Hamiltonian matrix in the same basis would have $\bar N^2$ elements and need $4539^2\times16$ bytes, about 330 MB. When a few dozen bands out of some 4,500 are wanted, this favours methods that apply the Hamiltonian to trial orbitals without storing the matrix.

### Relation to real hafnia capacitors

The cell volume and edges are roughly typical of the 12-atom polar orthorhombic phase of hafnia, and 600 eV is a plausible cutoff for such calculations. The 3% volume change is an illustrative figure, not a computed difference between density functionals. A real memory capacitor departs more strongly from the model: its film is finite, has electrodes, and may contain dopants, vacancies and grain boundaries, so one perfect cell does not repeat throughout it. Representing such features needs a larger cell, and at fixed cutoff the count grows in proportion to the volume. Doubling the cell along $c$ already raises it to about 9,077. Vacuum in a slab model counts like any other volume: if it fills half the cell, it accounts for half of $\bar N$. Temperature enters the average count only through the cell volume.

The count measures the size of the basis, not its accuracy. Whether 600 eV suffices depends on the pseudopotentials and on the quantity sought, and has to be settled by raising the cutoff until that quantity stops changing to the required precision. The remaining values are listed in the numerical output.

## Calculated quantities

```
cell volume: 136.0 A^3
cell edges a, b, c: 5.270, 5.050, 5.110 A
cutoff energy: 600.0 eV
cutoff wave number q: 12.5491 1/A
q cubed: 1976.25 1/A^3
volume of cutoff sphere: 8278.1 1/A^3
volume of reciprocal cell: 1.82390 1/A^3
plane waves, formula: 4538.7
cell volume in atomic units: 917.77 bohr^3
cutoff in rydberg: 44.099 Ry
plane waves, atomic-unit route: 4538.7
random k-points per enumeration: 6000
orthorhombic, 600 eV: direct mean 4538.66 +/- 0.13, formula 4538.69
monoclinic, same volume, 600 eV: direct mean 4538.76 +/- 0.10, formula 4538.69
orthorhombic, 300 eV: direct mean 1604.63 +/- 0.08, formula 1604.67
orthorhombic, 900 eV: direct mean 8338.11 +/- 0.16, formula 8338.10
cell doubled along c, 600 eV: direct mean 9077.23 +/- 0.21, formula 9077.38
volume +3 percent, 600 eV: direct mean 4674.76 +/- 0.11, formula 4674.85
rms scatter over k, direct: 9.72 waves
rms scatter over k, Fourier formula: 9.51 waves
variance from T up to 120 A: 87.54
variance from the tail: 2.88
relative rms scatter: 0.21 %
smallest, largest random-k count: 4498, 4577
count at Gamma: 4529
Gamma deviation: -0.21 %
count at zone corner: 4536
corner deviation: -0.06 %
mean over 4x4x4 mesh: 4539.75
half-diagonal of reciprocal cell d: 1.0584 1/A
strict lower, upper bound: 3484, 5787
extra waves for +3 % volume, direct: 136.1
doubly occupied bands: 48
storage of occupied bands per k-point: 3.49 MB
```
